# Choosing the Broadening in Kubo-Greenwood Conductivity of a Disordered Telluride Model: a program that tests the result

```python
"""Kubo-Greenwood conductivity of a disordered p-orbital telluride model.

Result under test:
  sigma(w; eta) = (2 pi e^2 / (hbar Vol)) sum_mn F_mn |H'_mn|^2 g_eta(E_n - E_m - hbar w)
  F_mn = (f_m - f_n)/(E_n - E_m), F_nn = -df/dE, H' = dH/dk, g_eta = normal density.
A broadening eta is usable above the one-spin level spacing delta and below the
energy scale on which sigma(w) bends. At the Gamma point a fraction
delta/(sqrt(2 pi) eta) is missing; at a generic twist the diagonal terms restore it.
Units: eV, nm, S/cm. Time in the pulse test is measured in hbar/eV.
"""
import numpy as np
from scipy.constants import e, hbar, k as k_B, atomic_mass
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import csr_matrix
from scipy.special import expit, erfcx

BOND = 0.30            # nearest-neighbour distance before displacement, nm
V_SIGMA, V_PI = 1.6, -0.3   # p-p hoppings at the distance BOND, eV
SPECIES = 1.0          # site energies are +SPECIES or -SPECIES, eV
ORBITAL = 1.0          # half-width of uniform orbital-energy disorder, eV
SHIFT = 0.05           # half-width of uniform displacement per axis, nm
TEMP = 1000.0          # K
KT = k_B * TEMP / e
UNIT = e * e / hbar * 1e7   # e^2/hbar expressed in (S/cm) nm
TOL = 0.10             # allowed total relative spread inside the window
FIRST = [(1, 0, 0), (0, 1, 0), (0, 0, 1)]
SECOND = [(1, 1, 0), (1, -1, 0), (1, 0, 1), (1, 0, -1), (0, 1, 1), (0, 1, -1)]


def build_cell(L, rng, alternating=False, second_shell=True):
    """Hopping matrix at zero twist and bond vectors; hopping falls as 1/distance^2."""
    n = L**3
    idx = np.arange(n)
    xyz = np.array(np.unravel_index(idx, (L,) * 3)).T
    u = rng.uniform(-SHIFT, SHIFT, (n, 3))
    species = rng.permutation(np.where(idx % 2 == 0, 1.0, -1.0))
    if alternating:
        species = 1.0 - 2.0 * (xyz.sum(axis=1) % 2)
    onsite = np.repeat(SPECIES * species, 3) + rng.uniform(-ORBITAL, ORBITAL, 3 * n)
    hop = np.zeros((n, 3, n, 3))
    disp = np.zeros((3, n, n))
    for step in FIRST + (SECOND if second_shell else []):
        step = np.array(step)
        nb = np.ravel_multi_index(tuple(((xyz + step) % L).T), (L,) * 3)
        d = BOND * step + u[nb] - u
        r = np.linalg.norm(d, axis=1)
        c = d / r[:, None]
        cc = c[:, :, None] * c[:, None, :]
        t = ((BOND / r)**2)[:, None, None] * (V_SIGMA * cc + V_PI * (np.eye(3) - cc))
        hop[idx, :, nb, :] = t
        hop[nb, :, idx, :] = t
        disp[:, idx, nb] = d.T
        disp[:, nb, idx] = -d.T
    H0 = hop.reshape(3 * n, 3 * n) + np.diag(onsite)
    return H0, disp.repeat(3, axis=1).repeat(3, axis=2)


def bloch(cell, kvec):
    H0, disp = cell
    if not np.any(kvec):
        return H0
    return H0 * np.exp(1j * np.tensordot(kvec, disp, axes=1))


def spectrum(H, disp, axes=(0, 1, 2)):
    """Levels and |H'_mn|^2 averaged over the chosen axes."""
    E, C = np.linalg.eigh(H)
    W = np.zeros((len(E), len(E)))
    for a in axes:
        M = C.conj().T @ (csr_matrix(disp[a] * H) @ C)
        W += np.abs(M)**2
    return E, W / len(axes)


def fermi(E, mu, kT):
    return expit((mu - E) / kT)


def chemical_potential(E, electrons, kT, spin=2):
    return brentq(lambda m: spin * fermi(E, m, kT).sum() - electrons, E[0], E[-1])


def pair_weight(E, W, mu, kT):
    f = fermi(E, mu, kT)
    dE = E[None, :] - E[:, None]
    close = np.abs(dE) < 1e-6
    F = np.where(close, f[:, None] * (1 - f[None, :]) / kT,
                 (f[:, None] - f[None, :]) / np.where(close, 1.0, dE))
    return F * W, dE


def compact(pair):
    """Drop pairs of negligible weight to save time."""
    P, dE = pair
    keep = P > 1e-10 * P.max()
    return P[keep], dE[keep]


def gauss(x, eta):
    return np.exp(-0.5 * (x / eta)**2) / (np.sqrt(2 * np.pi) * eta)


def sigma(P, dE, eta, vol, hw=0.0, spin=2):
    return spin * np.pi * UNIT * np.sum(P * gauss(dE - hw, eta)) / vol


def twist(L):
    return np.full(3, 0.5 * np.pi / (L * BOND))


# ---- Small cell: current after a field pulse, compared with the level sum ----
small = build_cell(3, np.random.default_rng(5))
k0 = np.array([0.9, 0.5, 1.3])
vol3 = 27 * BOND**3
eta3 = 0.1
H3 = bloch(small, k0)
E3, W3 = spectrum(H3, small[1], axes=(0,))
P3, d3 = pair_weight(E3, W3, 0.0, KT)
C3 = np.linalg.eigh(H3)[1]
rho0 = (C3 * fermi(E3, 0.0, KT)) @ C3.conj().T
times = np.arange(0, 90, 0.1)
kappa = 2e-4
currents = []
for s in (kappa, -kappa):
    Hs = bloch(small, k0 + np.array([s, 0, 0]))
    Es, Cs = np.linalg.eigh(Hs)
    dev = Cs.conj().T @ rho0 @ Cs - np.diag(fermi(Es, 0.0, KT))
    vel = Cs.conj().T @ (1j * small[1][0] * Hs) @ Cs
    ph = np.exp(-1j * np.outer(times, Es))
    currents.append(np.sum((ph @ (dev * vel.T)) * ph.conj(), axis=1).real)
response = (currents[0] - currents[1]) / (2 * kappa)
damped = response * np.exp(-0.5 * (eta3 * times)**2)
sig_pulse = 2 * UNIT / vol3 * 0.1 * (damped.sum() - 0.5 * (damped[0] + damped[-1]))
sig_sum = sigma(P3, d3, eta3, vol3)
assert abs(sig_pulse / sig_sum - 1) < 1e-3, (sig_pulse, sig_sum)

# ---- Total weight against finite differences of the grand potential ----
def grand_potential(s):
    E = np.linalg.eigvalsh(bloch(small, k0 + np.array([s, 0, 0])))
    return -KT * np.logaddexp(0, -E / KT).sum()

h = 0.01
curv = (grand_potential(h) - 2 * grand_potential(0) + grand_potential(-h)) / h**2
diamagnetic = np.trace(rho0 @ (-small[1][0]**2 * H3)).real
assert abs(P3.sum() / (diamagnetic - curv) - 1) < 1e-3, (P3.sum(), diamagnetic, curv)

# ---- Broadening obeys a heat equation in eta^2 and frequency ----
s2, hw = 1e-4, 2e-3
lhs = (sigma(P3, d3, np.sqrt(eta3**2 + s2), vol3)
       - sigma(P3, d3, np.sqrt(eta3**2 - s2), vol3)) / (2 * s2)
rhs = 0.5 * (sigma(P3, d3, eta3, vol3, hw) + sigma(P3, d3, eta3, vol3, -hw)
             - 2 * sig_sum) / hw**2
assert abs(lhs - rhs) * eta3**2 / sig_sum < 2e-3, (lhs, rhs)

# ---- Drude peak of unit half-width: closed form and leading loss ----
for x in (0.2, 1.0):
    num = 2 * quad(lambda y: gauss(y, x) / (1 + y * y), 0, 12 * x)[0]
    closed = np.sqrt(np.pi / 2) / x * erfcx(1 / (np.sqrt(2) * x))
    assert abs(num - closed) < 1e-7
    if x == 0.2:
        drude_loss = 1 - num
assert abs(drude_loss - 0.2**2) < 4 * 0.2**4

# ---- Production cells: generic twist and Gamma point ----
L, SAMPLES = 6, 6
n_atoms = L**3
vol = n_atoms * BOND**3
rng = np.random.default_rng(2024)
tw, ga = [], []
for _ in range(SAMPLES):
    cell = build_cell(L, rng)
    for store, kvec in ((tw, twist(L)), (ga, np.zeros(3))):
        E, W = spectrum(bloch(cell, kvec), cell[1])
        store.append((E, W, chemical_potential(E, 3 * n_atoms, KT)))


def level_density(data, kT):
    return np.mean([np.sum(fermi(E, m, kT) * (1 - fermi(E, m, kT))) / kT
                    for E, W, m in data])


delta = 1 / level_density(tw, KT)
ratios = 2.0**np.arange(-3, 8.01, 0.5)
etas = delta * ratios
tw_pairs = [compact(pair_weight(E, W, m, KT)) for E, W, m in tw]
ga_pairs = [compact(pair_weight(E, W, m, KT)) for E, W, m in ga]
scan_tw = np.array([[sigma(P, d, x, vol) for x in etas] for P, d in tw_pairs])
scan_ga = np.array([[sigma(P, d, x, vol) for x in etas] for P, d in ga_pairs])


def longest_window(scan):
    """Index pair of the longest stable interval above the level spacing."""
    mean = scan.mean(axis=0)
    err = scan.std(axis=0, ddof=1) / np.sqrt(len(scan)) / mean
    best = None
    for i in range(len(ratios)):
        for j in range(i + 1, len(ratios)):
            part = mean[i:j + 1]
            ok = (ratios[i] > 1.01 and np.ptp(part) <= TOL * part.mean()
                  and err[i:j + 1].max() <= TOL)
            if ok and (best is None or j - i > best[1] - best[0]):
                best = (i, j)
    return best


win = longest_window(scan_tw)
win_ga = longest_window(scan_ga)
report = (delta, win, scan_tw.mean(axis=0).round(), scan_tw.std(axis=0).round())
assert win is not None and etas[win[1]] / etas[win[0]] >= 3, report
lo, hi = etas[win[0]], etas[win[1]]
mid = np.sqrt(lo * hi)
mid_values = np.array([sigma(P, d, mid, vol) for P, d in tw_pairs])
sig_mid = mid_values.mean()
err_mid = mid_values.std(ddof=1) / np.sqrt(SAMPLES)
assert scan_tw.mean(axis=0)[-1] < (1 - TOL) * sig_mid, report
low_freq = {w: np.mean([sigma(P, d, mid, vol, w) for P, d in tw_pairs])
            for w in (0.02, 0.05, 0.10)}
assert abs(low_freq[0.05] / sig_mid - 1) < TOL, (low_freq, sig_mid)
freqs = np.arange(0, 10.01, 0.25)
spec = np.array([np.mean([sigma(P, d, mid, vol, w) for P, d in tw_pairs[:3]])
                 for w in freqs])
j = int(np.argmax(spec < 0.5 * spec[0]))
assert j > 0
half = freqs[j - 1] + 0.25 * (spec[j - 1] - 0.5 * spec[0]) / (spec[j - 1] - spec[j])

# ---- Hole around each level; levels of different cells serve as control ----
levels = [E - m for E, W, m in tw]
pool = np.sort(np.concatenate(levels))
steps = (np.arange(len(pool)) + 0.5) / SAMPLES
inside = np.abs(pool) < 3
unfold = np.polynomial.Polynomial.fit(pool[inside], steps[inside], 9)
same, cross = [], []
for i, a in enumerate(levels):
    centre = unfold(a[np.abs(a) < 1.5])
    for q, b in enumerate(levels):
        other = unfold(b[np.abs(b) < 2.5])
        count = np.sum(np.abs(other[None, :] - centre[:, None]) < 2, axis=1)
        (same if i == q else cross).extend(count - (i == q))
hole, hole_cross = 4 - np.mean(same), 4 - np.mean(cross)
assert abs(hole - 1) < 0.15 and abs(hole_cross) < 0.15, (hole, hole_cross)

# ---- Missing weight; a wide thermal factor is used to gain statistics ----
KT_WIDE = 0.4
delta_w = 1 / level_density(tw, KT_WIDE)
wide_tw = [pair_weight(E, W, m, KT_WIDE) for E, W, m in tw]
wide_ga = [pair_weight(E, W, m, KT_WIDE) for E, W, m in ga]


def mean_sigma(pairs, eta):
    return np.mean([sigma(P, d, eta, vol) for P, d in pairs])


diag = np.mean([2 * np.pi * UNIT * np.trace(P) * gauss(0, 2 * delta_w) / vol
                for P, d in wide_tw])
share = diag / mean_sigma(wide_tw, 2 * delta_w)
share_pred = 1 / (2 * np.sqrt(2 * np.pi))
rise_tw = mean_sigma(wide_tw, 2 * delta_w) / mean_sigma(wide_tw, 8 * delta_w)
rise_ga = mean_sigma(wide_ga, 2 * delta_w) / mean_sigma(wide_ga, 8 * delta_w)
rise_pred = (1 - share_pred) / (1 - share_pred / 4)
# tolerances cover sampling noise and corrections of higher order in delta/eta
found = (share, share_pred, rise_tw, rise_ga, rise_pred)
assert abs(share - share_pred) < 0.07, found
assert abs(rise_tw - 1) < 0.07, found
assert abs(rise_ga - rise_pred) < 0.07, found
gamma_diag = max(np.max(np.diag(W)) for E, W, m in ga)
assert gamma_diag < 1e-20, gamma_diag
del wide_tw, wide_ga

# ---- Contrast: the same random cells with first-neighbour hopping only ----
rng = np.random.default_rng(2024)
chain = []
for _ in range(SAMPLES):
    cell = build_cell(L, rng, second_shell=False)
    E, W = spectrum(bloch(cell, twist(L)), cell[1])
    chain.append((E, W, chemical_potential(E, 3 * n_atoms, KT)))
delta_c = 1 / level_density(chain, KT)
chain_pairs = [compact(pair_weight(E, W, m, KT)) for E, W, m in chain]
scan_c = np.array([[sigma(P, d, x, vol) for x in delta_c * ratios]
                   for P, d in chain_pairs])
win_c = longest_window(scan_c)

# ---- Smaller cells: size, spin-orbit coupling, chemical order ----
SOC = 0.5   # rough coupling lambda in lambda L.S, eV, put on every atom
eps = np.zeros((3, 3, 3))
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    eps[a, b, c], eps[a, c, b] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LS = sum(np.kron(-1j * eps[a], pauli[a] / 2) for a in range(3))
assert np.allclose(np.linalg.eigvalsh(LS), [-1, -1, 0.5, 0.5, 0.5, 0.5])
n4, vol4, CELLS4 = 64, 64 * BOND**3, 8
base, soc, order = [], [], []
for seed in range(CELLS4):
    cell = build_cell(4, np.random.default_rng(100 + seed))
    H = bloch(cell, twist(4))
    E, W = spectrum(H, cell[1])
    base.append((E, W, chemical_potential(E, 3 * n4, KT)))
    H2 = np.kron(H, np.eye(2)) + SOC * np.kron(np.eye(n4), LS)
    E, W = spectrum(H2, np.array([np.kron(x, np.ones((2, 2))) for x in cell[1]]))
    soc.append((E, W, chemical_potential(E, 3 * n4, KT, spin=1)))
    cell = build_cell(4, np.random.default_rng(100 + seed), alternating=True)
    E, W = spectrum(bloch(cell, twist(4)), cell[1])
    order.append((E, W, chemical_potential(E, 3 * n4, KT)))
delta4 = 1 / level_density(base, KT)
# the wide thermal factor averages over the shell structure of the small cells
spacing_ratio = level_density(tw, KT_WIDE) / level_density(base, KT_WIDE)
assert abs(spacing_ratio / (6 / 4)**3 - 1) < 0.12, spacing_ratio
eta_cmp = min(hi, 3 * delta4)


def values(data, spin=2):
    return np.array([sigma(*pair_weight(E, W, m, KT), eta_cmp, vol4, spin=spin)
                     for E, W, m in data])


def ratio(b, a):
    r = b.mean() / a.mean()
    return r, np.std(b - r * a, ddof=1) / np.sqrt(len(a)) / a.mean()


v_base = values(base)
r_soc, r_order = ratio(values(soc, 1), v_base), ratio(values(order), v_base)
v6 = np.array([sigma(P, d, eta_cmp, vol) for P, d in tw_pairs])
r_size = v_base.mean() / v6.mean()
e_size = r_size * np.hypot(v_base.std(ddof=1) / np.sqrt(CELLS4) / v_base.mean(),
                           v6.std(ddof=1) / np.sqrt(SAMPLES) / v6.mean())
kT300 = k_B * 300 / e
cold = np.mean([sigma(*pair_weight(E, W, chemical_potential(E, 3 * n_atoms, kT300),
                                 kT300), mid, vol) for E, W, m in tw])
MASS = 100.0           # rough mean atomic mass, u
ion_path = np.sqrt(k_B * TEMP / (MASS * atomic_mass)) * hbar / (mid * e) * 1e9
V_SP, S_DEPTH = 1.5, 8.0   # rough s-p hopping and s-level depth, eV


def window_text(w, spacing):
    if w is None:
        return "none"
    return f"{spacing*ratios[w[0]]*1e3:.1f} to {spacing*ratios[w[1]]*1e3:.1f} meV"


# ---- Report ----
print(f"bond {BOND:.2f} nm, displacement half-width {SHIFT:.2f} nm")
print(f"hoppings sigma {V_SIGMA:.1f} eV, pi {V_PI:.1f} eV, second shell by 1/d^2")
print(f"species energy +-{SPECIES:.1f} eV, orbital disorder +-{ORBITAL:.1f} eV")
print(f"temperature {TEMP:.0f} K, kT {KT*1e3:.1f} meV")
print(f"cells {SAMPLES}, atoms {n_atoms}, orbitals {3*n_atoms}, volume {vol:.3f} nm^3")
print(f"pulse test, 27 atoms: time integral {sig_pulse:.2f}, sum {sig_sum:.2f} S/cm")
print(f"weight test: sum {P3.sum():.5f}, trace - curvature {diamagnetic-curv:.5f} eV nm^2")
print(f"weight test: trace {diamagnetic:.5f}, curvature {curv:.5f} eV nm^2")
print(f"Drude loss at eta = 0.2 half-width: {drude_loss:.4f}")
print(f"level spacing delta, one spin: {delta*1e3:.2f} meV")
print("eta/delta, eta (meV), sigma twist, std error, sigma Gamma (S/cm):")
for i in range(0, len(etas), 2):
    se = scan_tw[:, i].std(ddof=1) / np.sqrt(SAMPLES)
    print(f"  {ratios[i]:7.3f} {etas[i]*1e3:8.2f} {scan_tw[:, i].mean():8.0f}"
          f" {se:6.0f} {scan_ga[:, i].mean():8.0f}")
print(f"window tolerance {TOL*100:.0f} %, grid factor {ratios[1]/ratios[0]:.3f}")
print(f"window, twist: {window_text(win, delta)}")
print(f"window, twist: {lo/delta:.2f} to {hi/delta:.2f} delta")
print(f"window, Gamma: {window_text(win_ga, delta)}")
print(f"chosen eta (geometric mean) {mid*1e3:.1f} meV")
print(f"sigma at zero frequency {sig_mid:.0f} +- {err_mid:.0f} S/cm")
for w, val in low_freq.items():
    print(f"sigma at photon energy {w*1e3:.0f} meV: {val:.0f} S/cm")
print(f"sigma(w) falls to half at {half:.2f} eV (first 3 cells)")
print(f"missing neighbours: same cell {hole:.3f}, different cells {hole_cross:.3f}")
print(f"wide thermal factor {KT_WIDE:.1f} eV, its level spacing {delta_w*1e3:.2f} meV")
print(f"diagonal share at eta = 2 delta: {share:.3f}, predicted {share_pred:.3f}")
print(f"sigma(2 delta)/sigma(8 delta), twist: {rise_tw:.3f}, predicted 1")
print(f"sigma(2 delta)/sigma(8 delta), Gamma: {rise_ga:.3f}, predicted {rise_pred:.3f}")
print(f"first neighbours only: delta {delta_c*1e3:.2f} meV,"
      f" window {window_text(win_c, delta_c)}")
print("first neighbours only, eta/delta: sigma +- std error (S/cm):")
print("  " + ", ".join(f"{ratios[i]:.0f}: {scan_c[:, i].mean():.0f} +- "
                       f"{scan_c[:, i].std(ddof=1)/np.sqrt(SAMPLES):.0f}"
                       for i in range(6, 21, 2)))
print(f"64-atom cells: {CELLS4}, delta {delta4*1e3:.2f} meV, eta used {eta_cmp*1e3:.1f} meV")
print(f"spacing ratio 64/216 atoms, wide factor: {spacing_ratio:.3f}, volume {(6/4)**3:.3f}")
print(f"sigma ratio 64/216 atoms: {r_size:.3f} +- {e_size:.3f}")
print(f"sigma ratio with/without spin-orbit {SOC:.1f} eV: {r_soc[0]:.3f} +- {r_soc[1]:.3f}")
print(f"sigma ratio alternating/random species: {r_order[0]:.3f} +- {r_order[1]:.3f}")
print(f"sigma with 300 K Fermi factors, same structures: {cold:.0f} S/cm")
print(f"ion path in hbar/eta, mass {MASS:.0f} u: {ion_path:.5f} nm")
print(f"s-orbital shift per bond, {V_SP:.1f}^2/{S_DEPTH:.1f}: {V_SP**2/S_DEPTH:.2f} eV")
print("all tests passed")
```

It prints:

```
bond 0.30 nm, displacement half-width 0.05 nm
hoppings sigma 1.6 eV, pi -0.3 eV, second shell by 1/d^2
species energy +-1.0 eV, orbital disorder +-1.0 eV
temperature 1000 K, kT 86.2 meV
cells 6, atoms 216, orbitals 648, volume 5.832 nm^3
pulse test, 27 atoms: time integral 6023.86, sum 6023.86 S/cm
weight test: sum 3.34162, trace - curvature 3.34163 eV nm^2
weight test: trace 3.57187, curvature 0.23025 eV nm^2
Drude loss at eta = 0.2 half-width: 0.0360
level spacing delta, one spin: 17.38 meV
eta/delta, eta (meV), sigma twist, std error, sigma Gamma (S/cm):
    0.125     2.17    20621   1648      857
    0.250     4.34    11173    881     1785
    0.500     8.69     7455    499     3017
    1.000    17.38     6209    311     4536
    2.000    34.76     5873    234     5728
    4.000    69.51     5768    132     6365
    8.000   139.02     5732     90     6659
   16.000   278.04     5699     92     6709
   32.000   556.09     5630     76     6578
   64.000  1112.18     5444     46     6192
  128.000  2224.36     5152     24     5624
  256.000  4448.72     4427     12     4655
window tolerance 10 %, grid factor 1.414
window, twist: 24.6 to 1112.2 meV
window, twist: 1.41 to 64.00 delta
window, Gamma: 49.2 to 1112.2 meV
chosen eta (geometric mean) 165.3 meV
sigma at zero frequency 5725 +- 90 S/cm
sigma at photon energy 20 meV: 5724 S/cm
sigma at photon energy 50 meV: 5723 S/cm
sigma at photon energy 100 meV: 5717 S/cm
sigma(w) falls to half at 6.69 eV (first 3 cells)
missing neighbours: same cell 0.956, different cells -0.004
wide thermal factor 0.4 eV, its level spacing 16.80 meV
diagonal share at eta = 2 delta: 0.231, predicted 0.199
sigma(2 delta)/sigma(8 delta), twist: 1.039, predicted 1
sigma(2 delta)/sigma(8 delta), Gamma: 0.859, predicted 0.843
first neighbours only: delta 15.54 meV, window 44.0 to 124.3 meV
first neighbours only, eta/delta: sigma +- std error (S/cm):
  1: 11808 +- 686, 2: 10225 +- 548, 4: 9467 +- 489, 8: 9026 +- 433, 16: 8459 +- 352, 32: 7645 +- 252, 64: 6754 +- 152, 128: 5527 +- 76
64-atom cells: 8, delta 58.28 meV, eta used 174.8 meV
spacing ratio 64/216 atoms, wide factor: 3.360, volume 3.375
sigma ratio 64/216 atoms: 1.282 +- 0.102
sigma ratio with/without spin-orbit 0.5 eV: 0.950 +- 0.013
sigma ratio alternating/random species: 1.018 +- 0.115
sigma with 300 K Fermi factors, same structures: 5472 S/cm
ion path in hbar/eta, mass 100 u: 0.00115 nm
s-orbital shift per bond, 1.5^2/8.0: 0.28 eV
all tests passed
```
